**First-moment law for fixed charge in a contact interlayer**

For an interlayer of uniform permittivity ε and thickness d, the program tests Δ = −(Q_s d + M)/ε. Here Δ is the potential drop from metal to semiconductor, Q_s is all charge on the semiconductor side, and M = ∫xρ dx is the first moment of the fixed charge ρ relative to the metal. Symbolic integration of Gauss's law confirms this form and the equivalent form referred to the semiconductor for a general quadratic density. A finite-volume solution of the nonlinear Poisson equation, which does not use M, is asserted to agree with the scalar moment equation in barrier, space charge and metal charge for six cases. Further assertions cover the small-charge and finite response factors and the weighted moment needed in a graded interlayer. In the output, three distributions with total charges of 5.00, 3.75 and 0 × 10¹² e/cm² but equal moments all give a barrier of 0.5685 V. Three distributions with equal totals and different moments give barriers spread over 50 mV. With graded permittivity, two distributions of equal plain moment differ by 7.6 mV in barrier.

## Verification by program

```python
"""Fixed charge in the interlayer of a metal-insulator-semiconductor contact.

Result under test: with the metal at x = 0 and the semiconductor at x = d,
the drop phi(0) - phi(d) equals -(Q_s d + M)/eps, where M = integral x rho dx
is the first moment of the fixed charge rho relative to the metal and Q_s is
all charge on the semiconductor side (interface states and space charge).
For an ideal metal, whose charge lies entirely in the plane x = 0, the
equilibrium barrier then depends on rho only through M. If eps varies,
x/eps is replaced by t(x) = integral from 0 to x of dx'/eps(x').

Internal quantities are in SI units, except D_it, which is per m^2 per eV.
The semiconductor is n-type with Boltzmann electrons and no holes.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as q, k as k_B, epsilon_0
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Model parameters
temperature = 300.0
V_t = k_B * temperature / q
d = 2.0e-9
eps_i = 8.0 * epsilon_0
eps_s = 12.0 * epsilon_0
N_d = 1.0e23                 # donors per m^3
V_n = 0.15                   # bulk (E_c - E_F)/q
phi_MX = 0.70                # work function minus affinity, in volts
phi_0 = 0.60                 # barrier at which interface states are neutral
D_it = 1.0e17                # interface states per m^2 per eV
C_it = q * D_it
C_i = eps_i / d
Q_ref = q * 5.0e16           # reference fixed charge per area
to_1e12_cm2 = 1.0 / (q * 1.0e16)


def check_gauss_law_symbolically():
    """Integrate the field for a general quadratic charge density."""
    x, y, a, b, c, sigma = sp.symbols("x y a b c sigma", real=True)
    width, eps = sp.symbols("width eps", positive=True)
    rho = a + b * x + c * x**2
    displacement = sigma + sp.integrate(rho.subs(x, y), (y, 0, x))
    drop = sp.integrate(displacement / eps, (x, 0, width))
    total = sp.integrate(rho, (x, 0, width))
    moment_metal = sp.integrate(x * rho, (x, 0, width))
    moment_semi = sp.integrate((x - width) * rho, (x, 0, width))
    Q_semi = -sigma - total
    assert sp.simplify(drop + (Q_semi * width + moment_metal) / eps) == 0
    assert sp.simplify(drop - (sigma * width - moment_semi) / eps) == 0


def solve_poisson(density, permittivity):
    """Finite-volume Newton solution; returns barrier, metal charge, Q_sc."""
    n_i, n_s = 400, 3000
    h_i, h_s = d / n_i, 300.0e-9 / n_s
    x = np.linspace(0.0, d, n_i + 1)
    midpoints = 0.5 * (x[1:] + x[:-1])
    g = np.concatenate([permittivity(midpoints) / h_i,
                        np.full(n_s, eps_s / h_s)])
    size = n_i + n_s + 1
    fixed = np.zeros(size)
    fixed[:n_i + 1] = density(x) * h_i
    fixed[0] *= 0.5
    fixed[n_i] *= 0.5
    volume = np.zeros(size)
    volume[n_i:] = h_s
    volume[n_i] = 0.5 * h_s
    volume[-1] = 0.5 * h_s
    phi = np.zeros(size)
    phi[0] = V_n - phi_MX    # metal potential relative to neutral bulk
    converged = False
    for _ in range(100):
        electrons = np.exp(phi / V_t)
        charge = fixed + q * N_d * volume * (1.0 - electrons)
        slope = -q * N_d * volume * electrons / V_t
        charge[n_i] += C_it * (V_n - phi[n_i] - phi_0)
        slope[n_i] -= C_it
        flux = g * np.diff(phi)
        residual = flux[1:] - flux[:-1] + charge[1:-1]
        bands = np.zeros((3, size - 2))
        bands[0, 1:] = g[1:-1]
        bands[1] = -(g[1:] + g[:-1]) + slope[1:-1]
        bands[2, :-1] = g[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1.0e-10:
            converged = True
            break
    assert converged
    metal_charge = g[0] * (phi[0] - phi[1]) - fixed[0]
    space_charge = np.sum(q * N_d * volume * (1.0 - np.exp(phi / V_t)))
    return V_n - phi[n_i], metal_charge, space_charge


def space_charge_formula(barrier):
    v = (barrier - V_n) / V_t
    root = np.sqrt(2 * q * eps_s * N_d * V_t * (v - 1 + np.exp(-v)))
    return np.sign(v) * root


def semiconductor_side_charge(barrier):
    return C_it * (barrier - phi_0) + space_charge_formula(barrier)


def reduced_barrier(elastance, weighted_moment):
    """Scalar equation; elastance is t(d), moment is integral rho t dx."""
    def mismatch(barrier):
        return (barrier - phi_MX + weighted_moment
                + elastance * semiconductor_side_charge(barrier))
    return brentq(mismatch, V_n, 1.5, xtol=1.0e-13)


def integral_over_layer(function):
    """Integrate over the layer using the scaled coordinate s = x/d."""
    return d * quad(lambda s: function(s * d), 0.0, 1.0, epsabs=0.0 + 1e-14)[0]


def uniform_permittivity(x):
    return eps_i + 0.0 * x


def graded_permittivity(x):
    return eps_i * (1.0 + x / d)


rho_ref = Q_ref / d
profiles = {
    "none": lambda x: 0.0 * x,
    "metal-weighted": lambda x: 2.0 * rho_ref * (1.0 - x / d),
    "uniform": lambda x: rho_ref + 0.0 * x,
    "semi-weighted": lambda x: 2.0 * rho_ref * x / d,
    "semi-weighted 3/4": lambda x: 1.5 * rho_ref * x / d,
    "zero-total": lambda x: 3.0 * rho_ref * (2.0 * x / d - 1.0),
}

check_gauss_law_symbolically()

# Full Poisson solutions against the scalar equation that knows only M
results = {}
for name, rho in profiles.items():
    total = integral_over_layer(rho)
    moment = integral_over_layer(lambda x: x * rho(x))
    barrier, sigma_m, Q_sc = solve_poisson(rho, uniform_permittivity)
    predicted = reduced_barrier(d / eps_i, moment / eps_i)
    predicted_sigma = -total - semiconductor_side_charge(predicted)
    assert abs(barrier - predicted) < 1.0e-5
    assert abs(Q_sc / space_charge_formula(predicted) - 1.0) < 1.0e-4
    assert abs(sigma_m - predicted_sigma) < 1.0e-4 * Q_ref
    results[name] = dict(total=total, moment=moment, barrier=barrier,
                         predicted=predicted, sigma=sigma_m, Q_sc=Q_sc)

base = results["none"]
uni = results["uniform"]
same_moment = ["uniform", "semi-weighted 3/4", "zero-total"]
same_total = ["metal-weighted", "uniform", "semi-weighted"]
moment_group = [results[n]["barrier"] for n in same_moment]
total_group = [results[n]["barrier"] for n in same_total]
spread_same_moment = max(moment_group) - min(moment_group)
spread_same_total = max(total_group) - min(total_group)
assert spread_same_moment < 1.0e-5
assert spread_same_total > 0.03

# Differential response about the contact without fixed charge
amplitude = 0.02
plus = solve_poisson(lambda x: amplitude * rho_ref + 0 * x,
                     uniform_permittivity)[0]
minus = solve_poisson(lambda x: -amplitude * rho_ref + 0 * x,
                      uniform_permittivity)[0]
bare_change = 2.0 * amplitude * uni["moment"] / eps_i
response_numeric = -(plus - minus) / bare_change
v_base = (base["predicted"] - V_n) / V_t
C_sc = (q * eps_s * N_d * (1.0 - np.exp(-v_base))
        / space_charge_formula(base["predicted"]))
response_formula = C_i / (C_i + C_it + C_sc)
assert abs(response_numeric / response_formula - 1.0) < 1.0e-3

# Finite response with the secant space-charge capacitance
shift = uni["barrier"] - base["barrier"]
C_secant = (uni["Q_sc"] - base["Q_sc"]) / shift
finite_factor = C_i / (C_i + C_it + C_secant)
bare_shift = -uni["moment"] / eps_i
assert abs(shift / bare_shift - finite_factor) < 1.0e-4

# Total charge wrongly placed at the semiconductor side
wrong_barrier = reduced_barrier(d / eps_i, uni["total"] * d / eps_i)
assert abs(wrong_barrier - uni["barrier"]) > 0.03

# Graded permittivity: equal plain moments no longer give equal barriers


def elastance_to(x):
    return quad(lambda s: d / graded_permittivity(s * d), 0.0, x / d)[0]


graded = {}
for name in ["none", "uniform", "zero-total"]:
    rho = profiles[name]
    weighted = integral_over_layer(lambda x: rho(x) * elastance_to(x))
    barrier = solve_poisson(rho, graded_permittivity)[0]
    assert abs(barrier - reduced_barrier(elastance_to(d), weighted)) < 1.0e-5
    graded[name] = (weighted, barrier)
graded_gap = abs(graded["uniform"][1] - graded["zero-total"][1])
assert graded_gap > 3.0e-3

# Worked example
print(f"temperature = {temperature:.0f} K, V_t = {V_t:.5f} V")
print(f"interlayer thickness d = {d * 1e9:.1f} nm")
print(f"relative permittivity: interlayer {eps_i / epsilon_0:.0f}, "
      f"semiconductor {eps_s / epsilon_0:.0f}")
print(f"donor density = {N_d * 1e-6:.1e} cm^-3, V_n = {V_n:.2f} V")
print(f"phi_MX = {phi_MX:.2f} V, phi_0 = {phi_0:.2f} V")
print(f"interface-state density = {D_it * 1e-4:.1e} cm^-2 eV^-1")
print(f"reference fixed charge = {Q_ref * to_1e12_cm2:.2f} e12 e/cm^2")
print(f"C_i = {C_i * 100:.4f} uF/cm^2")
print(f"C_it = {C_it * 100:.4f} uF/cm^2")
print(f"C_sc without fixed charge = {C_sc * 100:.4f} uF/cm^2")
print("Charges below: 1e12 e/cm^2; potentials: V")
for name, r in results.items():
    print(f"[{name}] Q_f = {r['total'] * to_1e12_cm2:.3f}, "
          f"M/d = {r['moment'] / d * to_1e12_cm2:.3f}")
    print(f"  bare shift -M/eps = {-r['moment'] / eps_i:.4f}, "
          f"actual shift = {r['barrier'] - base['barrier']:.4f}")
    print(f"  barrier: Poisson {r['barrier']:.5f}, "
          f"moment equation {r['predicted']:.5f}")
    Q_side = semiconductor_side_charge(r["predicted"])
    print(f"  metal charge = {r['sigma'] * to_1e12_cm2:.3f}, "
          f"Q_s = {Q_side * to_1e12_cm2:.3f}")
print(f"barrier spread, equal moments = {spread_same_moment * 1e6:.2f} uV")
print(f"barrier spread, equal totals = {spread_same_total * 1e3:.2f} mV")
print(f"small-charge response factor: Poisson {response_numeric:.5f}, "
      f"formula {response_formula:.5f}")
print(f"uniform charge: secant C_sc = {C_secant * 100:.4f} uF/cm^2")
print(f"uniform charge: finite response factor = {finite_factor:.5f}")
print(f"uniform charge wrongly put at x=d: barrier = {wrong_barrier:.5f} V")
print(f"  resulting barrier error = "
      f"{(wrong_barrier - uni['barrier']) * 1e3:.2f} mV")
print("Graded interlayer, relative permittivity from "
      f"{graded_permittivity(0.0) / epsilon_0:.0f} to "
      f"{graded_permittivity(d) / epsilon_0:.0f}:")
for name, (weighted, barrier) in graded.items():
    print(f"  [{name}] bare shift = {-weighted:.4f} V, "
          f"barrier = {barrier:.5f} V")
print(f"  barrier gap at equal plain moment = {graded_gap * 1e3:.2f} mV")
print("all assertions hold")
```

It prints:

```
temperature = 300 K, V_t = 0.02585 V
interlayer thickness d = 2.0 nm
relative permittivity: interlayer 8, semiconductor 12
donor density = 1.0e+17 cm^-3, V_n = 0.15 V
phi_MX = 0.70 V, phi_0 = 0.60 V
interface-state density = 1.0e+13 cm^-2 eV^-1
reference fixed charge = 5.00 e12 e/cm^2
C_i = 3.5417 uF/cm^2
C_it = 1.6022 uF/cm^2
C_sc without fixed charge = 0.1348 uF/cm^2
Charges below: 1e12 e/cm^2; potentials: V
[none] Q_f = 0.000, M/d = 0.000
  bare shift -M/eps = -0.0000, actual shift = 0.0000
  barrier: Poisson 0.64430, moment equation 0.64430
  metal charge = -1.231, Q_s = 1.231
[metal-weighted] Q_f = 5.000, M/d = 1.667
  bare shift -M/eps = -0.0754, actual shift = -0.0505
  barrier: Poisson 0.59375, moment equation 0.59375
  metal charge = -5.682, Q_s = 0.682
[uniform] Q_f = 5.000, M/d = 2.500
  bare shift -M/eps = -0.1131, actual shift = -0.0758
  barrier: Poisson 0.56851, moment equation 0.56851
  metal charge = -5.407, Q_s = 0.407
[semi-weighted] Q_f = 5.000, M/d = 3.333
  bare shift -M/eps = -0.1508, actual shift = -0.1010
  barrier: Poisson 0.54328, moment equation 0.54328
  metal charge = -5.131, Q_s = 0.131
[semi-weighted 3/4] Q_f = 3.750, M/d = 2.500
  bare shift -M/eps = -0.1131, actual shift = -0.0758
  barrier: Poisson 0.56851, moment equation 0.56851
  metal charge = -4.157, Q_s = 0.407
[zero-total] Q_f = 0.000, M/d = 2.500
  bare shift -M/eps = -0.1131, actual shift = -0.0758
  barrier: Poisson 0.56851, moment equation 0.56851
  metal charge = -0.407, Q_s = 0.407
barrier spread, equal moments = 0.95 uV
barrier spread, equal totals = 50.47 mV
small-charge response factor: Poisson 0.67094, formula 0.67094
uniform charge: secant C_sc = 0.1407 uF/cm^2
uniform charge: finite response factor = 0.67019
uniform charge wrongly put at x=d: barrier = 0.49292 V
  resulting barrier error = -75.59 mV
Graded interlayer, relative permittivity from 8 to 16:
  [none] bare shift = -0.0000 V, barrier = 0.65706 V
  [uniform] bare shift = -0.0874 V, barrier = 0.59188 V
  [zero-total] bare shift = -0.0772 V, barrier = 0.59950 V
  barrier gap at equal plain moment = 7.62 mV
all assertions hold
```
